# The lowest crossing point of two harmonic wells with equal Hessians

When a defect in a gate oxide captures a hole, many atoms move at once. For classical nuclei and weak electronic coupling, the energy barrier to capture is the height, above the initial minimum, of the lowest point at which the surfaces before and after capture cross. With $N$ atomic coordinates the crossing is a surface of dimension $N-1$. If nothing is known about where its lowest point lies, a scan along the straight line from one minimum to the other gives no more than an upper bound to the barrier, because some other crossing point could be lower. For two harmonic wells of the same shape the scan gives the barrier itself, and the reason can be shown in a few lines.

Let the column vector $q$ hold the coordinates. The wells are

$$V_a(q)=E_a+\tfrac12(q-q_a)^TK(q-q_a),$$

$$V_b(q)=E_b+\tfrac12(q-q_b)^TK(q-q_b).$$

They share the symmetric matrix $K$, which is taken to be positive definite: $s^TKs>0$ for every $s\neq0$. Their minima are distinct. These are diabatic energies, so the electronic coupling between the two states is left out. The algebra uses atomic units, with $\hbar=1$ and unit elementary charge. Define

$$d=q_b-q_a,\qquad \Delta E=E_b-E_a,\qquad \lambda=\tfrac12d^TKd>0 .$$

The relaxation energy $\lambda$ is the cost of holding either state at the other's minimum. The claim is that the seam $V_a=V_b$ has one lowest point, that this point is

$$q^*=q_a+\mu d,\qquad \mu=\frac{\lambda+\Delta E}{2\lambda},$$

and that its height above $E_a$ is

$$B=\frac{(\lambda+\Delta E)^2}{4\lambda}.$$

To prove it, measure positions from the first minimum, $r=q-q_a$, so that $q-q_b=r-d$. Because $K$ is symmetric, $r^TKd=d^TKr$, and

$$\tfrac12(r-d)^TK(r-d)=\tfrac12r^TKr-d^TKr+\tfrac12d^TKd .$$

Subtracting the wells cancels the quadratic term:

$$V_b-V_a=\Delta E+\lambda-d^TKr .$$

This is where the equality of the Hessians enters. The gap is linear in $r$, so the seam is the flat hyperplane

$$d^TKr=\lambda+\Delta E,$$

with normal vector $Kd$. A point $r=\mu d$ of the line through the minima lies on it if $\mu\,d^TKd=2\lambda\mu=\lambda+\Delta E$. Since $\lambda>0$, this has one solution, the $\mu$ given above.

Any other seam point can be written $r=\mu d+s$. Both points satisfy the seam equation, so their difference obeys $d^TKs=0$. Hence

$$V_a(q^*+s)-E_a=\tfrac12\mu^2d^TKd+\mu\,d^TKs+\tfrac12s^TKs=\mu^2\lambda+\tfrac12s^TKs .$$

The last term is positive unless $s=0$, so $q^*$ is the unique lowest point. Its height is $B=\mu^2\lambda$, which is the stated formula.

The result concerns the infinite line, not the segment. The crossing lies between the minima when $0<\mu<1$, that is, when $|\Delta E|<\lambda$. For $\Delta E=0$ it is at the midpoint and $B=\lambda/4$. At $\Delta E=-\lambda$ it reaches $q_a$ and the barrier vanishes; for still lower $\Delta E$ it lies behind $q_a$, on the side away from $q_b$, and the barrier rises again. At $\Delta E=\lambda$ it reaches $q_b$, and the reverse barrier vanishes, since

$$B-\Delta E=\frac{(\lambda+\Delta E)^2-4\lambda\Delta E}{4\lambda}=\frac{(\lambda-\Delta E)^2}{4\lambda}.$$

At fixed $\lambda$, differentiation gives

$$\frac{dB}{d\Delta E}=\frac{\lambda+\Delta E}{2\lambda}=\mu .$$

The position of the crossing along the line is therefore also the fraction of a small change in $\Delta E$ that appears in the barrier.

The line need not meet the seam at a right angle. The seam's normal is $Kd$, which is parallel to $d$ only if $d$ is an eigenvector of $K$. Nor is the line in general a path of steepest descent: at $q_a+td$ the gradient of $V_a$ is $tKd$. Both statements depend on the choice of coordinates, but the theorem does not. Under an invertible linear change $q=Mq'$, the Hessian becomes $M^TKM$ and $d=Md'$, so $\lambda$ and $\mu$ are unchanged and lines remain lines. Mass weighting is one such change.

If $K$ has zero modes but no negative ones, and $Kd\neq0$, the proof still gives the height $B$. A zero mode $s$ satisfies $d^TKs=0$ and costs no energy, so the lowest points then form the set $q^*$ plus all zero modes. If $d=0$, the gap is the constant $\Delta E$, and there is either no seam or coincidence everywhere.

For an example, take a hole trap in the SiO2 gate insulator of a silicon transistor under negative gate bias. State $a$ is the neutral trap with a hole at the silicon band edge; state $b$ is the positively charged trap. The parameters are round and roughly typical, not computed for a particular defect. Three displacements share the Hessian, in eV/Å$^2$,

$$K=\begin{pmatrix}40&10&0\\10&25&-5\\0&-5&8\end{pmatrix},$$

and $d=(0.25,-0.15,0.35)$ Å. Multiplication gives $Kd=(8.50,-3.00,3.55)$ eV/Å, and so

$$\lambda=\tfrac12(2.125+0.450+1.2425)=1.909\ \text{eV}.$$

The trap is 1.0 nm from the silicon, and the oxide field is 5.0 MV/cm, which is 0.5 V/nm. The field points from the silicon to the gate, so moving a positive charge to the trap lowers its energy by 0.5 eV. With a zero-field value of 0.8 eV, into which a constant image-charge shift is absorbed, $\Delta E=0.3$ eV. Then

$$\mu=\frac{1.909+0.300}{2(1.909)}=0.579,\qquad B=(0.5786)^2(1.9087)=0.639\ \text{eV},$$

or 0.0235 hartree. The crossing is at $(0.145,-0.087,0.203)$ Å, and the reverse barrier is 0.339 eV. A constrained minimization that starts from the two well functions, without the derived formula, gives the same point and barrier to the four decimals printed. The same comparison for random wells in 2, 3, 5 and 8 dimensions, with $\Delta E/\lambda$ equal to 0.3, 1.6 and $-1.7$, leaves a largest position error of $1.5\times10^{-8}$ Å, so it covers crossings inside the segment and beyond both ends. In the coordinates of the example the line makes an angle of 30.1° with the seam normal.

Without the field the barrier is 0.961 eV. The field removes 0.322 eV from it, less than the 0.5 eV it removes from $\Delta E$. Because $B$ is quadratic in $\Delta E$, this fraction equals the average of $\mu$ at the two ends, $(0.710+0.579)/2=0.644$.

The field also pulls on the ions of the charged defect. A uniform force $f$ adds $-f^T(q-q_b)$ to $V_b$. With $u=q-q_b$, completing the square gives

$$\tfrac12u^TKu-f^Tu=\tfrac12(u-K^{-1}f)^TK(u-K^{-1}f)-\tfrac12f^TK^{-1}f .$$

The minimum moves by $K^{-1}f$ and its energy falls, but the Hessian is unchanged, so the theorem holds for the shifted minima. For a unit charge on the first coordinate the force is 0.05 eV/Å. It moves the minimum by 0.0016 Å and changes the barrier to 0.642 eV if it points along that coordinate, or to 0.636 eV if it points against it. This small effect counts the force on the charged state only. Oxide ions carry effective charges in both states, about three units for silicon. The same term $-f^Tq$ added to both wells leaves $d$ unchanged and shifts $\Delta E$ by $-f^Td$; for 3.3 charges on the first coordinate the barrier becomes 0.615 or 0.663 eV, depending on the sign.

A change of Hessian is different, because the gap is then no longer linear. For positive-definite Hessians $K_a$ and $K_b$, a seam minimum at which the gap has a nonzero gradient obeys Lagrange's condition $\nabla V_a+x(\nabla V_b-\nabla V_a)=0$, or

$$(1-x)K_a(q-q_a)+xK_b(q-q_b)=0 .$$

If $0\le x\le1$, a seam point that solves this is the global seam minimum: it minimizes the convex function $(1-x)V_a+xV_b$ over all space, and on the seam that function equals $V_a$. In general the solution is off the line. Proportional Hessians, $K_a=K$ and $K_b=cK$ with $c>0$, are an exception. Multiplying by $K^{-1}$ leaves

$$(1-x+cx)(q-q_a)=cx\,d .$$

The bracket cannot vanish, since that would require $x=0$, for which it equals one. So $q-q_a$ is parallel to $d$. If instead the gap gradient vanishes, then $c(q-q_b)=q-q_a$, which also puts $q$ on the line. The minimum therefore stays on the line whenever a seam exists, though the formulas for $\mu$ and $B$ change.

Two changes to the example show how far the crossing and the barrier can move, with the positions and energies of both minima held fixed. Reducing the first diagonal element of the final well's Hessian by 20 percent puts the crossing 0.016 Å off the line and lowers the barrier to 0.610 eV. The second change makes the first coordinate anharmonic in both wells: its term $\tfrac12ku^2$, with $u$ now the displacement of that coordinate from the well's own minimum, is replaced by a Morse term $D(1-e^{-\alpha u})^2$. Expansion at small $u$ gives $k=2D\alpha^2$, so $\alpha=2$ Å$^{-1}$ and $k=40$ eV/Å$^2$ require $D=5$ eV. The crossing found near the harmonic one is 0.052 Å off the line, against a distance of 0.456 Å between the minima, and the barrier is 0.593 eV. This is only a local minimum of the seam: with the off-diagonal elements of $K$ kept, the Morse surfaces fall without limit when the first coordinate is stretched far, so this model is meaningful only near the wells. Most of each barrier change comes from the altered well shapes, not from the departure from the line. A straight scan on the altered surfaces gives 0.612 eV for the softened well and 0.611 eV for the Morse case, so the scan itself is too high by only 0.002 eV and about 0.02 eV.

So far the nuclei have been classical. Quantum nuclei can pass from one well to the other below the crossing. To size this, assume an electronic coupling that does not depend on $q$. The golden-rule rate is then proportional to the density at $E=0$ of

$$\rho(E)=\sum_{n,m}p_n|\langle m|n\rangle|^2\,\delta(E_m-E_n-E),$$

where $n$ and $m$ label the vibrational states of the two wells, and $p_n$ is the thermal weight in the initial well. With $\beta=1/k_BT$, its Laplace transform is

$$G(s)=\int\rho(E)e^{-sE}dE=\frac{\mathrm{Tr}\,[e^{-(\beta-s)H_a}e^{-sH_b}]}{\mathrm{Tr}\,e^{-\beta H_a}} .$$

Equal masses and a shared $K$ give both wells the same normal modes, so the trace factorizes. For one mode of phonon energy $w$, use the dimensionless coordinate in which $H=\tfrac w2(-\partial_x^2+x^2)$. The kernel of $e^{-\tau H}$ is

$$k_\tau(x,y)=\mathcal N(\tau)\exp\!\left[-\tfrac14(x+y)^2T-\tfrac14(x-y)^2/T\right],$$

with $T=\tanh(\tau w/2)$; in this kernel and in $T_1,T_2$ below, $T$ is not the temperature. This can be verified by substitution in $\partial_\tau k=-Hk$. Since $\partial_\tau T=\tfrac w2(1-T^2)$ and $\partial_\tau T^{-1}=\tfrac w2(1-T^{-2})$, both sides, divided by $k$, contain

$$\tfrac w8\left[(x+y)^2T^2+(x-y)^2T^{-2}-2x^2-2y^2\right],$$

and the terms without $x$ and $y$ fix $\mathcal N'/\mathcal N=-\tfrac w4(T+T^{-1})$. As $\tau\to0$, the normalized kernel becomes a delta function, as it must.

Let the second well be displaced by $\delta$ in this coordinate. Write $T_1$ and $T_2$ for $T$ at $\tau=\beta-s$ and $\tau=s$, and $X=x+y$. The part of the trace's exponent that contains $\delta$ is $-\tfrac14$ times

$$T_1X^2+T_2(X-2\delta)^2=(T_1+T_2)\left(X-\frac{2\delta T_2}{T_1+T_2}\right)^2+\frac{4\delta^2T_1T_2}{T_1+T_2}.$$

Integration over $X$ removes the square. All remaining prefactors cancel against the denominator, because at $\delta=0$ the numerator is $\mathrm{Tr}\,e^{-\beta H_a}$. The mode's relaxation energy is $\lambda_i=\tfrac12w_i\delta_i^2$; with the Huang–Rhys factor $S_i=\lambda_i/w_i$ this means $\delta_i^2=2S_i$. Writing the hyperbolic tangents as ratios gives

$$\ln G=-s\Delta E-\sum_i2S_i\frac{\sinh[(\beta-s)w_i/2]\,\sinh[sw_i/2]}{\sinh[\beta w_i/2]} .$$

The density follows from $\rho(0)=\frac1{2\pi}\int G(s+it)\,dt$. Choose $s$ so that $(\ln G)'=0$. Then $\ln G(s+it)\approx\ln G(s)-\tfrac12t^2(\ln G)''$, and the Gaussian integral yields

$$\rho(0)\approx\frac{G(s)}{\sqrt{2\pi(\ln G)''}},\qquad B_{\rm eff}=-k_BT\ln G(s).$$

When $\beta w_i\to0$, each hyperbolic sine becomes its argument, and $\ln G=-s\Delta E-\lambda s(1-s/\beta)$. Its stationary point is $s=\beta\mu$, where $\ln G=-\beta\lambda\mu^2=-\beta B$. The classical barrier is recovered, and $s/\beta$ takes the place of the position on the line.

With a mass of 20 u for each coordinate, the phonon energies are 0.037, 0.067 and 0.097 eV, and the Huang–Rhys factors are 6.1, 19.3 and 4.1. At 300 K the effective barrier is 0.581 eV and $s/\beta=0.604$. The rate is about 11 times the classical one with the same coupling, a factor that includes the change of prefactor. At 400 K the effective barrier is 0.603 eV and the factor is about 3. The factor depends strongly on the assumed mass: at 300 K it is about 17 for 16 u and about 6 for 28 u. Because $B_{\rm eff}$ changes with temperature, it is not the activation energy read from an Arrhenius plot. The slope $-d\ln\rho(0)/d\beta$ near 300 K is about 0.47 eV, against 0.63 eV for classical nuclei. Three isolated modes have a spectrum of sharp lines, and the saddle formula gives its smoothed density; if the lines are broadened by only a few meV, the density at $E=0$ still differs from it by about 20 percent. Integrating the short-time peak numerically over $|t|\le30$ eV$^{-1}$ at 300 K gives 1.007 times the saddle value.

The hole must also tunnel from the silicon to the trap. Under a constant barrier $U$, the equation $\psi''=2mU\psi$ has the decaying solution $e^{-\kappa x}$ with $\kappa=\sqrt{2mU}$. Rough values of 4.5 eV and 0.4 electron masses give $\kappa=0.687$ Å$^{-1}$, so the hole density at the trap is $1.1\times10^{-6}$ of that at the interface. Including the slope of the barrier in the field gives $1.7\times10^{-6}$. These are sizes only. Masses from 0.3 to 0.58 move the flat-barrier value from $7\times10^{-6}$ to $6\times10^{-8}$. Also, 4.5 eV is near the middle of the roughly 9 eV gap of SiO2, where a parabolic band is doubtful: the two-band form $\kappa^2=2mU(1-U/E_g)$ with the same mass gives $6\times10^{-5}$. If the squared coupling follows this density, the factor slows capture greatly without moving the crossing.

Set beside a real transistor, the field is strong but below the rough 10 MV/cm at which SiO2 breaks down, and a relaxation energy of a few eV is plausible for an oxide trap. The assumption of a single trap with fixed parameters is broken by the disorder of the oxide. At fixed $\lambda$, a spread of 0.1 eV in $\Delta E$ moves the barrier by about $0.58\times0.1=0.06$ eV. That is comparable with the quantum correction at 300 K and with the Morse correction. For this example the straight line therefore gives a sound first estimate of the barrier, but for a device even its second decimal is uncertain, and at 300 K a change of 0.06 eV alters the Boltzmann factor about tenfold. The two corrections are the differences between the classical harmonic barrier of 0.639 eV and the values of 0.581 eV (quantum, 300 K) and 0.593 eV (Morse) found above.

## Computed values

```
Hessian rows (eV/angstrom^2): [[40.0, 10.0, 0.0], [10.0, 25.0, -5.0], [0.0, -5.0, 8.0]]
displacement d (angstrom): 0.2500 -0.1500 0.3500
length of d: 0.4555 angstrom
K d (eV/angstrom): 8.5000 -3.0000 3.5500
dE at zero field: 0.800 eV
trap depth: 1.0 nm; oxide field: 5.0 MV/cm
field shift of dE: -0.500 eV; dE in field: 0.300 eV
relaxation energy lam: 1.9087 eV
position mu: 0.5786
crossing q* by formula (angstrom): 0.1446 -0.0868 0.2025
crossing q* by minimization (angstrom): 0.1446 -0.0868 0.2025
barrier B by formula: 0.6390 eV = 0.02348 hartree
barrier B by minimization: 0.6390 eV
reverse barrier: 0.3390 eV
barrier at zero field: 0.9610 eV
slope dB/d(dE) by minimization: 0.5786
angle between line and seam normal: 30.1 degrees
random wells, largest position error: 1.5e-08 angstrom
softened well: first diagonal element reduced by 20 percent
softened well: barrier 0.6103 eV, off line 0.0161 angstrom
Morse bond: a = 2.0 per angstrom, depth 5.00 eV
Morse bond: barrier 0.5928 eV, off line 0.0517 angstrom
field force: 0.050 eV/angstrom, shift of minimum 0.00160 angstrom
field force: barrier 0.6420 eV
mass for each coordinate: 20 u
phonon energies (eV): 0.0366 0.0670 0.0971
Huang-Rhys factors: 6.0917 19.2975 4.0510
300 K: saddle s/beta 0.6037, effective barrier 0.5805 eV
300 K: quantum/classical rate ratio 10.88
300 K: contour integral/saddle density 1.0072
400 K: saddle s/beta 0.5926, effective barrier 0.6030 eV
400 K: quantum/classical rate ratio 3.06
hole barrier 4.5 eV, hole mass 0.4 electron masses
hole decay constant kappa: 0.6873 per angstrom
hole density factor at trap, flat barrier: 1.07e-06
hole density factor at trap, tilted barrier: 1.68e-06
```
